# High-Field Hall Coefficient of Uncompensated Metals with Closed Orbits: verification in Python

```python
"""
Result under test: for a metal whose orbits normal to B are all closed, and
with n_e != n_h, the high-field Hall coefficient is
        R_H = -1 / (e (n_e - n_h)),   whatever the collision operator.
n_e, n_h : electron and hole densities;  B : field along z.
Method: the linearized Boltzmann equation
        dPhi/dt + L Phi = -e E.v
is solved on discretized 3D Fermi surfaces, d/dt being the motion along the
orbit and L a number-conserving collision operator with arbitrary kernel W.
Internal units: nm, ps, eV, charge e = 1; B enters as b in V ps/nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import block_diag

HBAR = sc.hbar / sc.e * 1e12                 # eV ps
M_E = sc.m_e / sc.e * 1e6                    # eV ps^2 / nm^2
TESLA = 1e12 * 1e-18                         # V ps / nm^2 per tesla
R_UNIT = 1e-27 / sc.e / 1e-11                # nm^3/e in 1e-11 m^3/C
STATES = 1 / (4 * np.pi**3)                  # spin-summed density in k space


def unit_volume(beta):
    """Volume of (1-beta) q^4 + beta sum q_i^4 < 1, in spherical coordinates."""
    x, w = np.polynomial.legendre.leggauss(60)
    mu, phi = (x[:, None] + 1) / 2, (x[None, :] + 1) * np.pi / 4
    s4 = (1 - mu**2)**2
    quartic = mu**4 + s4 * (np.cos(phi)**4 + np.sin(phi)**4)
    radial = (1 - beta + beta * quartic)**(-0.75) / 3
    return 8 * np.sum(w[:, None] / 2 * w[None, :] * np.pi / 4 * radial)


def periodic_derivative(n):
    """Spectral d/dtheta on an odd number n of equally spaced points."""
    j = np.arange(n)
    diff = j[:, None] - j[None, :]
    half = np.where(diff == 0, 1.0, np.sin(np.pi * diff / n))
    return np.where(diff == 0, 0.0, 0.5 * (-1.0)**diff / half)


def closed_sheet(sign, density, mass, beta, center=(0, 0, 0),
                 stretch=(1, 1, 1), shear=0.0, nz=12, nt=49):
    """sign=+1: electron pocket, -1: hole pocket. k = center + T q."""
    ax, ay, az = stretch
    T = np.array([[ax, 0, shear], [0, ay, 0], [0, 0, az]], float)
    jac = ax * ay * az
    kappa = (density / STATES / (jac * unit_volume(beta)))**(1 / 3)
    x, w = np.polynomial.legendre.leggauss(nz)
    th = 2 * np.pi * np.arange(nt) / nt
    dth = 2 * np.pi / nt
    Z, TH = np.meshgrid(kappa * x, th, indexing="ij")
    A = 1 - beta + beta * (np.cos(TH)**4 + np.sin(TH)**4)
    p = (1 - beta) * Z**2
    r = np.sqrt((-p + np.sqrt(p**2 + A * (kappa**4 - Z**4))) / A)
    q = np.stack([r * np.cos(TH), r * np.sin(TH), Z], -1)
    q2 = np.sum(q**2, -1)
    c = HBAR**2 / (2 * mass * M_E)
    grad = 2 * c / kappa**2 * ((1 - beta) * q2[..., None] * q + beta * q**3)
    slope = (grad[..., 0] * q[..., 0] + grad[..., 1] * q[..., 1]) / r
    dz = (kappa * w)[:, None]
    g = STATES * jac * r / slope * dth * dz           # states/(eV nm^3)
    coef = sign * STATES / HBAR**2 * az * kappa * w * dth
    corner = (3 * np.sum(q**4, -1) / q2**2 - 1) / 2   # 1 on axes, 0 on [111]
    return dict(g=g.ravel(), v=sign * (grad @ np.linalg.inv(T)).reshape(-1, 3)
                / HBAR, k=(q @ T.T).reshape(-1, 3) + np.array(center),
                corner=corner.ravel(), coef=coef, nt=nt, kappa=kappa,
                depth=c * kappa**2)


def open_sheet(side, k0=8.0, half=8.0, speed=1000.0, warp=0.3, nz=5, nt=15):
    """Warped plane kx = side*(k0+...): its orbits run along ky for ever."""
    x, w = np.polynomial.legendre.leggauss(nz)
    th = 2 * np.pi * np.arange(nt) / nt
    dth = 2 * np.pi / nt
    per_k = np.pi / half                              # theta = per_k * ky
    Z, TH = np.meshgrid(half * x, th, indexing="ij")
    kx = side * (k0 + warp / (HBAR * speed) * np.cos(TH))
    v = np.stack([side * speed + 0 * TH,
                  warp * per_k * np.sin(TH) / HBAR, 0 * TH], -1)
    dz = half * w
    g = STATES * dth / per_k * dz[:, None] / (HBAR * speed) + 0 * TH
    return dict(g=g.ravel(), v=v.reshape(-1, 3),
                k=np.stack([kx, TH / per_k, Z], -1).reshape(-1, 3),
                corner=np.ones(g.size), nt=nt,
                coef=side * STATES / HBAR**2 * dz * dth)


def join(sheets):
    metal = {n: np.concatenate([s[n] for s in sheets])
             for n in ("g", "v", "k", "corner")}
    metal["flow"] = block_diag(*[np.kron(np.diag(s["coef"]),
                                         periodic_derivative(s["nt"]))
                                 for s in sheets])
    sizes = [s["nt"] for s in sheets for _ in s["coef"]]
    metal["orbit"] = np.repeat(np.arange(len(sizes)), sizes)
    return metal


def kernel(metal, name):
    h, k, n = metal["corner"], metal["k"], len(metal["g"])
    if name == "uniform":
        return np.ones((n, n))
    if name == "corners":
        s = 1 + 20 * h**2
        return np.outer(s, s)
    if name == "faces":
        s = 1 + 20 * (1 - h)**2
        return np.outer(s, s)
    if name == "forward":
        k2 = np.sum(k**2, 1)
        d2 = np.maximum(k2[:, None] + k2[None, :] - 2 * k @ k.T, 0)
        return np.exp(-d2 / (2 * 4.0**2)) + 0.02
    rng = np.random.default_rng(7)
    s, G = 0.7 * rng.normal(size=n), rng.normal(size=(n, n))
    return np.exp(s[:, None] + s[None, :] + 0.5 * (G + G.T))


def transport(metal, W, B, tau):
    """Conductivity tensor and Phi; tau = 1/(mean scattering-out rate)."""
    g, v = metal["g"], metal["v"]
    K = W * np.outer(g, g)
    K *= g.sum() / (tau * K.sum())
    lhs = B * TESLA * metal["flow"] + np.diag(K.sum(1)) - K
    lhs += np.outer(g, g) / (tau * g.sum())    # fixes the total number only
    phi = np.linalg.solve(lhs, -g[:, None] * v)
    return -(g[:, None] * v).T @ phi, phi


def hall(metal, W, B, tau):
    rho = np.linalg.inv(transport(metal, W, B, tau)[0])
    return (rho[1, 0] - rho[0, 1]) / (2 * B * TESLA)


def electron_pair(density, center):
    """Two tilted ellipsoids, related by k -> -k."""
    return [closed_sheet(+1, density / 2, 0.3, 0.0, s * np.array(center),
                         (0.8, 1.0, 1.25), 0.4, nz=6, nt=21) for s in (1, -1)]


names = ["uniform", "corners", "faces", "forward", "random"]
a = 0.405                                   # nm, rough, aluminium regime
n_atom = 4 / a**3
n_e, n_h = 0.02 * n_atom, 1.02 * n_atom
tau_cold, tau_room = 20.0, 0.007            # ps, rough
k_edge = 0.75 * 2 * np.pi / a * np.array([1, 1, 0])
hole = closed_sheet(-1, n_h, 1.5, -3.0)
metal = join([hole] + electron_pair(n_e, k_edge))
W = {n: kernel(metal, n) for n in names}
R_inf = -1 / (n_e - n_h)

# Solver check: free electrons have R_H = -1/n at every field, Drude sigma.
ball = join([closed_sheet(+1, 10.0, 1.0, 0.0, nz=8, nt=15)])
for B in (0.1, 3.0, 50.0):
    assert abs(hall(ball, kernel(ball, "uniform"), B, 5.0) * 10 + 1) < 1e-6
s0 = transport(ball, kernel(ball, "uniform"), 0.0, 5.0)[0][0, 0]
assert abs(s0 / (10 * 5.0 / M_E) - 1) < 1e-6

# The hole sheet fits inside the fcc zone.
assert hole["kappa"] < 2 * np.pi / a
assert np.abs(hole["k"]).sum(1).max() < 3 * np.pi / a

# Orbit motion: hbar dk/dt = -e v x B at every node.
moved = metal["flow"] @ metal["k"][:, :2]
force = metal["g"][:, None] * np.stack([-metal["v"][:, 1],
                                        metal["v"][:, 0]], 1) / HBAR
assert np.abs(moved - force).max() < 2e-3 * np.abs(force).max()

# High-field limit for two metals of opposite sign, all kernels.
limit = {n: hall(metal, W[n], 3000.0, tau_cold) for n in names}
assert all(abs(limit[n] / R_inf - 1) < 1e-3 for n in names)
other = join([closed_sheet(-1, 0.1 * n_atom, 0.8, -3.0, (0, 0, 0),
                           (1.2, 0.9, 1.0), 0.3)]
             + electron_pair(0.5 * n_atom, k_edge))
other_limit = [hall(other, kernel(other, n), 3000.0, tau_cold) for n in names]
other_target = -1 / (0.4 * n_atom)
assert all(abs(R / other_target - 1) < 1e-3 for R in other_limit)

# Powers of B in the conductivity tensor, low-symmetry metal, random kernel.
W_other = kernel(other, "random")
s1 = transport(other, W_other, 300.0, tau_cold)[0]
s2 = transport(other, W_other, 3000.0, tau_cold)[0]
ratio_xx = s1[0, 0] / s2[0, 0]
ratio_pz = np.linalg.norm(s1[:2, 2]) / np.linalg.norm(s2[:2, 2])
ratio_zz = s1[2, 2] / s2[2, 2]
assert abs(ratio_xx / 100 - 1) < 0.03
assert abs(ratio_pz / 10 - 1) < 0.05
assert abs(ratio_zz - 1) < 0.01

# For E along y, Phi - hbar kx E/B is constant on each orbit, but not zero.
phi = transport(metal, W["random"], 3000.0, tau_cold)[1][:, 1]
rest = phi * 3000.0 * TESLA / HBAR - metal["k"][:, 0]
count = np.bincount(metal["orbit"])
mean = np.bincount(metal["orbit"], rest) / count
inside = np.abs(rest - mean[metal["orbit"]]).max()
between = mean.max() - mean.min()
assert inside < 5e-3 * np.abs(metal["k"][:, 0]).max()
assert between > 100 * inside

# The approach to the limit goes as 1/B^2.
dev = [hall(metal, W["corners"], B, tau_cold) - limit["corners"]
       for B in (40.0, 80.0)]
assert abs(dev[0] / dev[1] / 4 - 1) < 0.12

# Field table: scattering matters at low field and drops out at high field.
# Low-field digits depend on the mesh: a finer one moves "corners" at 0.01 T
# from 4.69 to 5.07, and at 10 T with the 300 K lifetime from 3.26 to 3.75.
fields = [0.01, 0.1, 1.0, 10.0, 40.0]
table = np.array([[hall(metal, W[n], B, tau_cold) for n in names]
                  for B in fields])
spread = (table.max(1) - table.min(1)) / R_inf
assert spread[0] > 0.1 and spread[-1] < 0.02

# Control 1: compensated metal.
comp = join([closed_sheet(-1, 0.3 * n_atom, 1.5, -3.0)]
            + electron_pair(0.3 * n_atom, k_edge))
W_comp = {n: kernel(comp, n) for n in ("corners", "faces")}
R_comp = [hall(comp, W_comp[n], 10.0, tau_cold) for n in W_comp]
rho_xx = [np.linalg.inv(transport(comp, W_comp["faces"], B, tau_cold)[0])[0, 0]
          for B in (10.0, 20.0)]
assert abs(R_comp[0] - R_comp[1]) > 0.1 * max(np.abs(R_comp))
assert rho_xx[1] / rho_xx[0] > 3

# Control 2: open orbits added to the closed hole sheet.
opened = join([hole, open_sheet(+1), open_sheet(-1)])
W_open = {n: kernel(opened, n) for n in ("corners", "faces")}
R_open = [hall(opened, W_open[n], 300.0, tau_cold) for n in W_open]
sx = [transport(opened, W_open["faces"], B, tau_cold)[0][0, 0]
      for B in (30.0, 300.0)]
assert abs(R_open[0] - R_open[1]) > 0.1 * max(np.abs(R_open))
assert sx[1] / sx[0] > 0.5

# Sizes of neglected effects at 10 T.
B = 10.0
b = B * TESLA
mid = len(hole["coef"]) // 2
g_mid = hole["g"].reshape(-1, hole["nt"])[mid]
period = 2 * np.pi / hole["nt"] * g_mid.sum() / (b * abs(hole["coef"][mid]))
omega = 2 * np.pi / period
speed = np.sqrt(np.sum(hole["g"] * np.sum(hole["v"]**2, 1)) / hole["g"].sum())
room = [hall(metal, W[n], B, tau_room) for n in names]


def breakdown(gap):
    """Landau-Zener crossing of a Bragg plane at 45 degrees.

    Uses the hole sheet's rms speed, and depends strongly on it: the
    free-electron speed, about 2025 nm/ps, gives 5e-7 for a gap of 0.5 eV.
    """
    return np.exp(-np.pi * gap**2 / (4 * HBAR * b * speed**2 / 2))


gap_1pc = np.sqrt(4 * HBAR * b * speed**2 / 2 * np.log(100) / np.pi)
kT = sc.k * 4.2 / sc.e
X = 2 * np.pi**2 * kT / (HBAR * omega)
ripple = X / np.sinh(X) * np.sqrt(HBAR * omega / (2 * hole["depth"]))


def row(values):
    return " ".join(f"{x * R_UNIT:8.3f}" for x in values)


print(f"lattice constant (rough input)      {a:.3f} nm")
print(f"atom density                        {n_atom:.2f} nm^-3")
print(f"electron density n_e                {n_e:.3f} nm^-3")
print(f"hole density n_h                    {n_h:.3f} nm^-3")
print(f"hole / electron band mass           1.5 / 0.3 m_e (inputs)")
print(f"hole sheet corner wave number       {hole['kappa']:.2f} nm^-1")
print(f"zone boundary along the axis        {2*np.pi/a:.2f} nm^-1")
print(f"lifetime cold / 300 K (rough)       {tau_cold} / {tau_room} ps")
print(f"predicted high-field R_H            {R_inf*R_UNIT:.3f} e-11 m^3/C")
print("R_H in 1e-11 m^3/C, cold lifetime, by kernel:")
print("B (T)   " + " ".join(f"{n:>8s}" for n in names))
for B_row, values in zip(fields, table):
    print(f"{B_row:<7g} " + row(values))
print("3000    " + row(limit.values()))
print("spread/limit: " + " ".join(f"{s:.4f}" for s in spread))
print(f"deviation ratio 40 T to 80 T        {dev[0]/dev[1]:.3f}")
print(f"second metal, predicted R_H         {other_target*R_UNIT:.3f} e-11 m^3/C")
print("second metal, 3000 T: " + row(other_limit))
print(f"sigma_xx ratio, 300 T to 3000 T     {ratio_xx:.2f}")
print(f"sigma_(xy)z ratio, same fields      {ratio_pz:.3f}")
print(f"sigma_zz ratio, same fields         {ratio_zz:.5f}")
print(f"rest of Phi: variation on an orbit  {inside:.5f} nm^-1")
print(f"rest of Phi: between orbits         {between:.2f} nm^-1")
print("compensated, 10 T, corners/faces: " + row(R_comp))
print(f"compensated rho_xx, 20 T over 10 T  {rho_xx[1]/rho_xx[0]:.3f}")
print("open orbits, 300 T, corners/faces: " + row(R_open))
print(f"open sigma_xx, 300 T over 30 T      {sx[1]/sx[0]:.4f}")
print("Central hole orbit and neglected effects at 10 T:")
print(f"cyclotron mass                      {b/omega/M_E:.3f} m_e")
print(f"omega_c tau, cold                   {omega*tau_cold:.1f}")
print(f"omega_c tau, 300 K                  {omega*tau_room:.4f}")
print(f"field for omega_c tau = 1, 300 K    {B/(omega*tau_room):.0f} T")
print("R_H at 300 K: " + row(room))
print(f"orbit half-width in space           {HBAR*hole['kappa']/b:.0f} nm")
print(f"rms Fermi speed, hole sheet         {speed:.0f} nm/ps")
print(f"breakdown probability, gap 0.5 eV   {breakdown(0.5):.2e}")
print(f"breakdown probability, gap 0.05 eV  {breakdown(0.05):.3f}")
print(f"gap for 1 percent breakdown         {gap_1pc:.3f} eV")
print(f"R_H of 3 free electrons per atom    {-R_UNIT/(3*n_atom):.3f} e-11 m^3/C")
print(f"Landau spacing, central hole orbit  {HBAR*omega*1e3:.3f} meV")
print(f"kT at 4.2 K                         {kT*1e3:.3f} meV")
print(f"hole band depth at Fermi level      {hole['depth']:.2f} eV")
print(f"quantum ripple, holes only (rough)  {ripple:.1e}")
print("PASS")
```

Running it gives:

```
lattice constant (rough input)      0.405 nm
atom density                        60.21 nm^-3
electron density n_e                1.204 nm^-3
hole density n_h                    61.418 nm^-3
hole / electron band mass           1.5 / 0.3 m_e (inputs)
hole sheet corner wave number       14.63 nm^-1
zone boundary along the axis        15.51 nm^-1
lifetime cold / 300 K (rough)       20.0 / 0.007 ps
predicted high-field R_H            10.366 e-11 m^3/C
R_H in 1e-11 m^3/C, cold lifetime, by kernel:
B (T)    uniform  corners    faces  forward   random
0.01       5.426    4.693   26.972    8.704    6.209
0.1        8.343   10.219   13.209    9.871    8.630
1         10.341   10.537   10.495   10.361   10.346
10        10.365   10.368   10.367   10.366   10.365
40        10.366   10.366   10.366   10.366   10.366
3000      10.366   10.366   10.366   10.366   10.366
spread/limit: 2.1493 0.4695 0.0189 0.0002 0.0000
deviation ratio 40 T to 80 T        4.002
second metal, predicted R_H         -25.914 e-11 m^3/C
second metal, 3000 T:  -25.914  -25.914  -25.914  -25.914  -25.914
sigma_xx ratio, 300 T to 3000 T     100.00
sigma_(xy)z ratio, same fields      10.000
sigma_zz ratio, same fields         1.00000
rest of Phi: variation on an orbit  0.00184 nm^-1
rest of Phi: between orbits         25.41 nm^-1
compensated, 10 T, corners/faces:  -28.814  -22.961
compensated rho_xx, 20 T over 10 T  3.999
open orbits, 300 T, corners/faces:    8.287    1.766
open sigma_xx, 300 T over 30 T      1.0000
Central hole orbit and neglected effects at 10 T:
cyclotron mass                      1.176 m_e
omega_c tau, cold                   29.9
omega_c tau, 300 K                  0.0105
field for omega_c tau = 1, 300 K    955 T
R_H at 300 K:    5.362    3.263   30.446    8.671    7.103
orbit half-width in space           963 nm
rms Fermi speed, hole sheet         1416 nm/ps
breakdown probability, gap 0.5 eV   1.21e-13
breakdown probability, gap 0.05 eV  0.743
gap for 1 percent breakdown         0.197 eV
R_H of 3 free electrons per atom    -3.455 e-11 m^3/C
Landau spacing, central hole orbit  0.984 meV
kT at 4.2 K                         0.362 meV
hole band depth at Fermi level      5.44 eV
quantum ripple, holes only (rough)  9.7e-05
PASS
```
